# A T-cell ladder for contact resistance and its one-eighth error law: verification in Python

```python
# RESULT UNDER TEST
# A semi-infinite contact modelled by symmetric T cells of length h has
# resistance Z = Z0*sqrt(1 + x^2/4), hence relative error x^2/8 + O(x^4).
# Rs: sheet resistance; rho_c: specific contact resistivity; W: width;
# LT = sqrt(rho_c/Rs): transfer length; Z0 = Rs*LT/W; x = h/LT.
# A T cell is r/2 in series, a shunt to the metal, r/2 in series, where
# r = Rs*h/W and the shunt resistance is rho_c/(W*h).
# Lengths are in micrometres and resistances in ohms unless stated.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve

Rs = 100.0                 # ohm per square, rough typical value
rho_c_cm2 = 1e-8           # ohm cm^2, rough typical value
rho_c = rho_c_cm2 * 1e8    # ohm um^2
W = 1.0
thickness = 0.05
LT = np.sqrt(rho_c / Rs)
Z0 = Rs * LT / W


def cell(h):
    """Series resistance and shunt resistance of one cell."""
    return Rs * h / W, rho_c / (W * h)


def ladder(n, before, shunt, after):
    """Input resistance of n equal cells with an open far end."""
    R = np.inf
    for _ in range(n):
        R = before + 1 / (1 / shunt + 1 / (after + R))
    return R


def t_ladder(n, h):
    r, shunt = cell(h)
    return ladder(n, r / 2, shunt, r / 2)


def long_count(x):
    return int(np.ceil(20 / x))


def network(n_nodes, edges, source, ground):
    """Node potentials for unit current from source to ground."""
    G = np.zeros((n_nodes, n_nodes))
    for i, j, resistance in edges:
        g = 1 / resistance
        G[i, i] += g
        G[j, j] += g
        G[i, j] -= g
        G[j, i] -= g
    keep = [k for k in range(n_nodes) if k != ground]
    rhs = np.zeros(n_nodes)
    rhs[source] = 1
    V = np.zeros(n_nodes)
    V[keep] = np.linalg.solve(G[np.ix_(keep, keep)], rhs[keep])
    return V


# Continuous line: boundary-value solution against the coth law
for L in (0.1, 0.5):
    mesh = np.linspace(0, L, 201)
    guess = np.vstack([Z0 * np.exp(-mesh / LT), 1 - mesh / L])
    sol = solve_bvp(
        lambda s, y: np.vstack([-Rs * y[1] / W, -W * y[0] / rho_c]),
        lambda ya, yb: np.array([ya[1] - 1, yb[1]]),
        mesh, guess, tol=1e-8, max_nodes=20000)
    assert sol.success
    assert abs(sol.y[0, 0] / (Z0 / np.tanh(L / LT)) - 1) < 1e-6

# Semi-infinite T ladder: closed form, then first two error coefficients
for x in (0.05, 0.3, 1.0, 2.0):
    R = t_ladder(long_count(x), x * LT)
    assert abs(R / (Z0 * np.sqrt(1 + x * x / 4)) - 1) < 1e-11
x = 0.05
error_small = t_ladder(long_count(x), x * LT) / Z0 - 1
coefficient_T = error_small / x**2
assert abs(coefficient_T - 1 / 8) < 1e-4
x = 0.1
second = (t_ladder(long_count(x), x * LT) / Z0 - 1 - x**2 / 8) / x**4
assert abs(second + 1 / 128) < 1e-4

# Kirchhoff matrix: resistance of a finite ladder and current decay
h_main = 0.05
x_main = h_main / LT
r_main, shunt_main = cell(h_main)
theta = 2 * np.arcsinh(x_main / 2)
Z_main = Z0 * np.sqrt(1 + x_main**2 / 4)
for n in (1, 3, 40):
    edges = [(0, 1, r_main / 2)]
    edges += [(k, k + 1, r_main) for k in range(1, n)]
    edges += [(k, n + 1, shunt_main) for k in range(1, n + 1)]
    V = network(n + 2, edges, 0, n + 1)
    assert abs(V[0] / (Z_main / np.tanh(n * theta)) - 1) < 1e-10
    assert abs(V[0] / t_ladder(n, h_main) - 1) < 1e-10
shunt_currents = V[1:41] / shunt_main
sheet_current = 1 - np.cumsum(shunt_currents)
assert np.allclose(sheet_current[:10], np.exp(-theta * np.arange(1, 11)),
                   rtol=1e-8, atol=0)
first_share = shunt_currents[0]

# Truncation rule: smallest cell number that meets the tolerance
cut = 1e-4
n_cut = int(np.ceil(np.log(1 + 2 / cut) / (2 * theta)))
assert t_ladder(n_cut, h_main) / Z_main - 1 <= cut
assert t_ladder(n_cut - 1, h_main) / Z_main - 1 > cut

# Leading error of a finite contact
finite_coefficients = {}
for ell in (0.1, 1.0, 3.0):
    n = 200
    x = ell / n
    err = t_ladder(n, x * LT) / (Z0 / np.tanh(ell)) - 1
    finite_coefficients[ell] = err / x**2
    predicted = 1 / 8 + ell / (12 * np.sinh(2 * ell))
    assert abs(err / x**2 - predicted) < 1e-4

# Unsymmetric cells and the symmetric Pi cell
x = 0.02
r, shunt = cell(x * LT)
n = long_count(x)
slope_series_first = (ladder(n, r, shunt, 0.0) / Z0 - 1) / x
slope_shunt_first = (ladder(n, 0.0, shunt, r) / Z0 - 1) / x
assert abs(slope_series_first - 0.5) < 0.01
assert abs(slope_shunt_first + 0.5) < 0.01


def pi_ladder(n, h):
    r, shunt = cell(h)
    half = 1 / (2 * shunt)
    R = np.inf
    for _ in range(n):
        R = 1 / (half + 1 / (r + 1 / (half + 1 / R)))
    return R


for x in (0.05, 0.5, 1.0):
    R = pi_ladder(long_count(x), x * LT)
    assert abs(R * np.sqrt(1 + x * x / 4) / Z0 - 1) < 1e-11
x = 0.05
coefficient_Pi = (pi_ladder(long_count(x), x * LT) / Z0 - 1) / x**2
assert abs(coefficient_Pi + 1 / 8) < 1e-4


def linear_current_minimum(n, h):
    """Least dissipation when sheet current is linear in every cell."""
    r, shunt = cell(h)
    Q = np.zeros((n + 1, n + 1))
    block = r / 6 * np.array([[2, 1], [1, 2]])
    block = block + shunt * np.array([[1, -1], [-1, 1]])
    for k in range(n):
        Q[k:k + 2, k:k + 2] += block
    current = np.zeros(n + 1)
    current[0] = 1
    if n > 1:
        current[1:n] = np.linalg.solve(Q[1:n, 1:n], -Q[1:n, 0])
    return current @ Q @ current


# Dissipation ordering and the part of the error due to current shape
for ell in (0.5, 2.0, 5.0):
    for n in (1, 2, 5, 20):
        h = ell * LT / n
        truth = Z0 / np.tanh(ell)
        assert t_ladder(n, h) > linear_current_minimum(n, h) > truth
for x in (0.1, 0.5, 1.0):
    R = linear_current_minimum(long_count(x), x * LT)
    assert abs(R / (Z0 * np.sqrt(1 + x * x / 12)) - 1) < 1e-9
x = 0.05
coefficient_linear = (linear_current_minimum(long_count(x), x * LT)
                      / Z0 - 1) / x**2
assert abs(coefficient_linear - 1 / 24) < 1e-4

# Step rule for a one per cent target in a semi-infinite contact
target = 0.01
x_target = np.sqrt(8 * target)
error_target = t_ladder(long_count(x_target), x_target * LT) / Z0 - 1
assert 0.98 * target < error_target < target

# Finite sheet thickness: modal sum against a finite-volume solution
b = (thickness / LT)**2
roots = np.array([brentq(lambda u: u * np.sin(u) - b * np.cos(u),
                         n * np.pi, (n + 0.5) * np.pi, xtol=1e-13)
                  for n in range(400)])
modal = 1 / roots[0] + np.sum(1 / roots[1:]
                              - 1 / (np.pi * np.arange(1, 400)))
nz = 32
d = 1 / nz
n_left, n_right = 2 * nz, 20 * nz
nx = n_left + n_right


def chain(n):
    diagonal = 2 * np.ones(n)
    diagonal[[0, -1]] = 1
    return sp.diags([-np.ones(n - 1), diagonal, -np.ones(n - 1)],
                    [-1, 0, 1])


robin = np.zeros((nx, nz))
robin[n_left:, -1] = d / (1 / b + d / 2)
matrix = (sp.kron(chain(nx), sp.identity(nz))
          + sp.kron(sp.identity(nx), chain(nz)) + sp.diags(robin.ravel()))
source = np.zeros((nx, nz))
source[0, :] = d
phi = spsolve(matrix.tocsc(), source.ravel()).reshape(nx, nz)
volume_result = phi[0].mean() + d / 2 - n_left * d
assert abs(volume_result / modal - 1) < 2e-3
R_thick = modal * Rs * thickness / W
thickness_effect = R_thick / Z0 - 1

# Resistive silicide rail, current taken out at its far end
Rm = 7.5                   # ohm per square, rough typical value
L_contact = 0.5
total = Rs + Rm
gamma = np.sqrt(total / rho_c)
gl = gamma * L_contact
R_rail = (Rs * Rm * L_contact / total
          + ((Rs**2 + Rm**2) / np.tanh(gl) + 2 * Rs * Rm / np.sinh(gl))
          / (gamma * total)) / W
n = 200
h = L_contact / n
r, shunt = cell(h)
rm = Rm * h / W
edges = [(0, 1, r / 2), (2 * n, 2 * n + 1, rm / 2)]
edges += [(k, k + 1, r) for k in range(1, n)]
edges += [(n + k, n + k + 1, rm) for k in range(1, n)]
edges += [(k, n + k, shunt) for k in range(1, n + 1)]
V = network(2 * n + 2, edges, 0, 2 * n + 1)
assert abs(V[0] / R_rail - 1) < 3e-4
rail_effect = R_rail / (Z0 / np.tanh(L_contact / LT)) - 1

# Tunnelling estimate of rho_c; energies in eV from the bulk band edge
q, hbar, me = const.e, const.hbar, const.m_e
kB = const.k / q
doping = 1.5e26            # m^-3, rough
barrier = 0.65             # eV above the Fermi level, rough
m_tunnel, m_dos, valleys = 0.30, 0.33, 6
permittivity = 11.7 * const.epsilon_0
fermi = (hbar**2 / (2 * m_dos * me)
         * (3 * np.pi**2 * doping / valleys)**(2 / 3) / q)
E00 = hbar / 2 * np.sqrt(doping / (m_tunnel * me * permittivity))
bending = barrier + fermi


def action(E, top):
    e = np.clip(E / top, 1e-14, 1.0)
    s = np.sqrt(1 - e)
    return top / E00 * (s - e * np.log((1 + s) / np.sqrt(e)))


depletion = np.sqrt(2 * permittivity * bending / (q * doping))
turning = np.sqrt(fermi / bending)
direct = quad(lambda y: 2 * depletion / hbar * np.sqrt(
    2 * m_tunnel * me * q * max(bending * y * y - fermi, 0.0)),
    turning, 1)[0]
assert abs(direct / action(fermi, bending) - 1) < 1e-6


def contact_resistivity(voltage, temperature):
    """Chord resistivity in ohm cm^2 at a forward voltage."""
    E = np.linspace(0, bending + 1.0, 20001)
    kT = kB * temperature
    supply = kT * (np.logaddexp(0, (fermi - E) / kT)
                   - np.logaddexp(0, (fermi - voltage - E) / kT))
    y = np.exp(-action(E, bending - voltage)) * supply
    integral = np.sum((y[1:] + y[:-1]) / 2) * (E[1] - E[0])
    prefactor = q**3 * valleys * m_dos * me / (2 * np.pi**2 * hbar**3)
    return 1e4 * voltage / (prefactor * integral)


drive = 0.5e-3
front_voltage = drive * Z0
rho_300 = contact_resistivity(1e-5, 300)
rho_400 = contact_resistivity(1e-5, 400)
rho_bias = contact_resistivity(front_voltage, 300)
sheet_rise = 0.10          # rough rise of Rs from 300 to 400 K
mobility = 1e4 / (q * doping * Rs * thickness * 1e-6)

print(f"Rs = {Rs:.1f} ohm/sq; rho_c = {rho_c_cm2:.1e} ohm cm2")
print(f"W = {W:.1f} um; sheet thickness = {thickness*1e3:.0f} nm")
print(f"LT = {LT*1e3:.1f} nm; continuum Z0 = {Z0:.4f} ohm")
print(f"cell h = {h_main*1e3:.0f} nm: half series = {r_main/2:.2f} ohm")
print(f"same cell: shunt = {shunt_main:.2f} ohm; x = {x_main:.2f}")
for n in (1, 2, 3, 4, 8, 16):
    print(f"T ladder, {n} cells: R = {t_ladder(n, h_main):.5f} ohm")
print(f"semi-infinite limit: Z = {Z_main:.5f} ohm")
print(f"theta = {theta:.5f}; first-cell current = {100*first_share:.2f} %")
print(f"continuum current in same length = {100*(1-np.exp(-x_main)):.2f} %")
print(f"cells for truncation excess below {cut:.0e}: {n_cut}")
for h in (0.1, 0.05, 0.025, 0.0125):
    x = h / LT
    R = t_ladder(long_count(x), h)
    print(f"h = {h*1e3:.1f} nm: R = {R:.5f} ohm, error = "
          f"{100*(R/Z0-1):.4f} %, x^2/8 = {100*x*x/8:.4f} %")
print(f"T coefficient at x=0.05: {coefficient_T:.6f}")
print(f"Pi coefficient at x=0.05: {coefficient_Pi:.6f}")
print(f"linear-current coefficient at x=0.05: {coefficient_linear:.6f}")
print(f"x^4 coefficient at x=0.1: {second:.6f}")
print(f"L-cell error/x, series first, x=0.02: {slope_series_first:.4f}")
print(f"L-cell error/x, shunt first, x=0.02: {slope_shunt_first:.4f}")
for ell, value in finite_coefficients.items():
    print(f"finite contact L/LT = {ell:.1f}: coefficient = {value:.5f}")
print(f"1 % rule: h = {x_target*LT*1e3:.2f} nm, "
      f"error = {100*error_target:.4f} %")
print(f"thickness: b = {b:.3f}, u0 = {roots[0]:.5f}")
print(f"with thickness: R = {R_thick:.4f} ohm, "
      f"change = {100*thickness_effect:.2f} %")
print(f"finite-volume check: R = {volume_result*Rs*thickness/W:.4f} ohm")
print(f"silicide Rm = {Rm:.1f} ohm/sq, L = {L_contact*1e3:.0f} nm")
print(f"far-end tap: R = {R_rail:.4f} ohm, change = {100*rail_effect:.2f} %")
print(f"finite-length excess at this L: "
      f"{100*(1/np.tanh(L_contact/LT)-1):.4f} %")
print(f"doping = {doping*1e-6:.1e} cm-3; mobility = {mobility:.1f} cm2/Vs")
print(f"barrier = {barrier:.2f} eV; Fermi energy = {fermi:.4f} eV")
print(f"masses/me: tunnel {m_tunnel:.2f}, DOS {m_dos:.2f}; "
      f"valleys {valleys}")
print(f"E00 = {E00:.4f} eV; kT at 300 K = {kB*300:.4f} eV")
print(f"depletion width = {depletion*1e9:.2f} nm")
print(f"WKB rho_c at 300 K = {rho_300:.2e} ohm cm2")
print(f"WKB rho_c change, 300 to 400 K, barrier and Fermi energy fixed = {100*(rho_400/rho_300-1):.2f} %")
print(f"resulting Z0 change = {100*(np.sqrt(rho_400/rho_300)-1):.2f} %")
print(f"rough Rs rise {100*sheet_rise:.0f} %: Z0 change = "
      f"{100*(np.sqrt(1+sheet_rise)-1):.2f} %")
print(f"drive = {drive*1e3:.2f} mA; front voltage = "
      f"{front_voltage*1e3:.2f} mV")
print(f"WKB rho_c change at that voltage = {100*(rho_bias/rho_300-1):.2f} %")
print("done: every assertion held")
```

Printed output:

```
Rs = 100.0 ohm/sq; rho_c = 1.0e-08 ohm cm2
W = 1.0 um; sheet thickness = 50 nm
LT = 100.0 nm; continuum Z0 = 10.0000 ohm
cell h = 50 nm: half series = 2.50 ohm
same cell: shunt = 20.00 ohm; x = 0.50
T ladder, 1 cells: R = 22.50000 ohm
T ladder, 2 cells: R = 13.61111 ohm
T ladder, 3 cells: R = 11.42308 ohm
T ladder, 4 cells: R = 10.70862 ohm
T ladder, 8 cells: R = 10.31527 ohm
T ladder, 16 cells: R = 10.30777 ohm
semi-infinite limit: Z = 10.30776 ohm
theta = 0.49493; first-cell current = 39.04 %
continuum current in same length = 39.35 %
cells for truncation excess below 1e-04: 11
h = 100.0 nm: R = 11.18034 ohm, error = 11.8034 %, x^2/8 = 12.5000 %
h = 50.0 nm: R = 10.30776 ohm, error = 3.0776 %, x^2/8 = 3.1250 %
h = 25.0 nm: R = 10.07782 ohm, error = 0.7782 %, x^2/8 = 0.7812 %
h = 12.5 nm: R = 10.01951 ohm, error = 0.1951 %, x^2/8 = 0.1953 %
T coefficient at x=0.05: 0.124980
Pi coefficient at x=0.05: -0.124941
linear-current coefficient at x=0.05: 0.041664
x^4 coefficient at x=0.1: -0.007803
L-cell error/x, series first, x=0.02: 0.5025
L-cell error/x, shunt first, x=0.02: -0.4975
finite contact L/LT = 0.1: coefficient = 0.16639
finite contact L/LT = 1.0: coefficient = 0.14798
finite contact L/LT = 3.0: coefficient = 0.12624
1 % rule: h = 28.28 nm, error = 0.9950 %
thickness: b = 0.250, u0 = 0.48009
with thickness: R = 10.3682 ohm, change = 3.68 %
finite-volume check: R = 10.3691 ohm
silicide Rm = 7.5 ohm/sq, L = 500 nm
far-end tap: R = 12.5265 ohm, change = 25.25 %
finite-length excess at this L: 0.0091 %
doping = 1.5e+20 cm-3; mobility = 83.2 cm2/Vs
barrier = 0.65 eV; Fermi energy = 0.0945 eV
masses/me: tunnel 0.30, DOS 0.33; valleys 6
E00 = 0.1214 eV; kT at 300 K = 0.0259 eV
depletion width = 2.53 nm
WKB rho_c at 300 K = 3.93e-08 ohm cm2
WKB rho_c change, 300 to 400 K, barrier and Fermi energy fixed = -17.82 %
resulting Z0 change = -9.35 %
rough Rs rise 10 %: Z0 change = 4.88 %
drive = 0.50 mA; front voltage = 5.00 mV
WKB rho_c change at that voltage = 0.57 %
done: every assertion held
```
